**Photoluminescence peak and band gap: the kT/2 offset and its limits**

For nondegenerate free carriers in a bulk direct-gap film with parabolic bands, vertical transitions and a constant matrix element, the photon rate per unit energy is proportional to √x exp(−x/kT). Here x is the photon energy minus the gap and kT is the thermal energy, and the peak lies at x = kT/2. The program asserts that explicit sums over wave vectors reproduce this line shape, its mean and the bin containing its maximum. It also asserts that numerical maxima agree with the derived formulas for the photon factor, band filling, nonparabolicity and reabsorption. The enhancement by electron-hole attraction is compared with a numerical solution of the radial wave equation. For rough parameters in the regime of gallium arsenide at 300 K, the ideal peak is 12.93 meV above the 1.420 eV gap. With a square-root absorption edge set to 10⁴ cm⁻¹ at kT/2 above the gap, reabsorption in a 1000 nm film reduces the offset to 8.41 meV. This overstates the effect for free carriers, because an absorption of that size already includes electron-hole attraction, while the square-root form holds for free pairs. With a free-pair absorption of roughly 2.5 to 3.6 × 10³ cm⁻¹, the peak moves down by only 1.5 to 2.0 meV. With a 10 meV line width and the thermal factor taken at the energy before broadening, the peak is 14.44 meV above the gap for free carriers and 3.55 meV below it for unscreened attraction, which is a limiting case and not a prediction for a screened film.

## Numerical check

```python
"""Photoluminescence peak of free carriers in a bulk direct-gap film.

Result under test: for vertical transitions between parabolic bands, with
nondegenerate carriers and a constant matrix element, the photon rate per
unit energy is proportional to sqrt(x) exp(-x/kT), where
x = photon energy - gap, and it peaks
at x = kT/2. Neglected effects are then sized one at a time.

Symbols: energies in meV, lengths in nm, densities in cm^-3, masses in
free-electron masses; kT thermal energy; m_r reduced mass; rydberg and
bohr are the exciton binding energy and radius.
Material parameters are rough values in the regime of gallium arsenide.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammainc, lambertw

temperature = 300.0
gap = 1420.0
m_e, m_h = 0.07, 0.5
permittivity = 13.0
density = 1e16
thickness = 1000.0
absorption = 1e4          # cm^-1, at kT/2 above the gap, attraction included
line_width = 10.0         # full width at half maximum

meV = c.e * 1e-3
kT = c.k * temperature / meV
m_r = m_e * m_h / (m_e + m_h)
kinetic = c.hbar**2 / (2 * c.m_e) / meV * 1e18    # meV nm^2
hc = c.h * c.c / meV * 1e9                        # meV nm
ideal = kT / 2


def peak(log_shape, low, high):
    """Global maximum: coarse scan, then local refinement."""
    grid = np.linspace(low, high, 201)
    best = int(np.argmax([log_shape(x) for x in grid]))
    left, right = grid[max(best - 1, 0)], grid[min(best + 1, 200)]
    found = minimize_scalar(lambda x: -log_shape(x), bounds=(left, right),
                            method="bounded", options={"xatol": 1e-9})
    return found.x


def log_free(x):
    return 0.5 * np.log(x) - x / kT


# --- Line shape from an explicit sum over vertical pairs in k space ---
def pair_histogram(dimension, points):
    k_max = np.sqrt(12 * kT * m_r / kinetic)
    squares = ((np.arange(points) + 0.5) / points * k_max)**2
    k2 = squares
    for _ in range(dimension - 1):
        k2 = np.add.outer(k2, squares)
    k2 = k2.ravel()
    electron, hole = kinetic * k2 / m_e, kinetic * k2 / m_h
    weight = np.exp(-electron / kT) * np.exp(-hole / kT)
    excess = electron + hole
    edges = np.arange(0, 41) * 0.2 * kT
    counts, _ = np.histogram(excess, bins=edges, weights=weight)
    total = weight.sum()
    return edges, counts / total, (excess * weight).sum() / total


edges, bulk, mean_excess = pair_histogram(3, 160)
bulk_error = np.max(np.abs(bulk - np.diff(gammainc(1.5, edges / kT))))
assert bulk_error < 1e-3
top = int(np.argmax(bulk))
assert edges[top] < ideal < edges[top + 1]
assert abs(mean_excess / (1.5 * kT) - 1) < 1e-3

edges, sheet, _ = pair_histogram(2, 1500)
assert np.max(np.abs(sheet - np.diff(gammainc(1.0, edges / kT)))) < 1e-3
assert np.argmax(sheet) == 0

numeric_peak = peak(log_free, 1e-3, 10 * kT)
assert abs(numeric_peak - ideal) < 1e-4

# --- Width: root finding against the Lambert function ---
half = log_free(ideal) - np.log(2)
low_half = brentq(lambda x: log_free(x) - half, 1e-6, ideal)
high_half = brentq(lambda x: log_free(x) - half, ideal, 10 * kT)
width = high_half - low_half
branches = [-lambertw(-1 / (4 * np.e), b).real / 2 for b in (0, -1)]
assert abs(width - kT * (branches[1] - branches[0])) < 1e-6


# --- All electron-hole pairs allowed, k not conserved ---
def log_unselected(x):
    value = quad(lambda e: np.sqrt(e) * np.exp(-e / kT)
                 * np.sqrt(x - e) * np.exp(-(x - e) / kT), 0, x)[0]
    return np.log(value)


unselected_peak = peak(log_unselected, 1.0, 8 * kT)
assert abs(unselected_peak - 2 * kT) < 0.05    # quadrature noise


# --- Slow photon factor and plotting against wavelength ---
def photon_root(m):
    b = 2 * gap - kT * (1 + 2 * m)
    return (-b + np.sqrt(b * b + 8 * kT * gap)) / 4


photon_peak = {}
for m in (1, 3):
    photon_peak[m] = peak(lambda x: log_free(x) + m * np.log(gap + x),
                          1e-3, 10 * kT)
    assert abs(photon_peak[m] - photon_root(m)) < 1e-4


def log_per_wavelength(wavelength):
    energy = hc / wavelength
    return (log_free(energy - gap) + np.log(energy)
            + np.log(hc / wavelength**2))


wave_peak = peak(log_per_wavelength, hc / (gap + 5 * kT),
                 hc / (gap + 1e-3))
wave_excess = hc / wave_peak - gap
assert abs(wave_excess - photon_root(3)) < 1e-3


# --- Filling of states with full Fermi functions ---
def effective_density(mass):
    return 2 * (mass * c.m_e * c.k * temperature
                / (2 * np.pi * c.hbar**2))**1.5 * 1e-6


def reduced_level(n, mass):
    def excess_density(eta):
        end = np.sqrt(max(eta, 0) + 40)
        area = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)),
                    0, end)[0]
        return np.log(effective_density(mass) * 2 / np.sqrt(np.pi)
                      * area / n)
    return brentq(excess_density, -25, 25)


share_e, share_h = m_r / m_e, m_r / m_h


def filled_peak(n):
    eta_e, eta_h = reduced_level(n, m_e), reduced_level(n, m_h)
    return peak(lambda x: 0.5 * np.log(x)
                - np.logaddexp(0, share_e * x / kT - eta_e)
                - np.logaddexp(0, share_h * x / kT - eta_h),
                1e-3, 12 * kT)


filled = {n: filled_peak(n) for n in (density, 1e17, 1e18)}
filling_estimate = ideal * sum(
    density / effective_density(mass) * share * np.exp(-share / 2)
    for mass, share in ((m_e, share_e), (m_h, share_h)))
filling_shift = filled[density] - ideal
assert abs(filling_shift / filling_estimate - 1) < 0.05  # first order

# --- Nonparabolic conduction band, two-band estimate of alpha ---
alpha = (1 - m_e)**2 / gap


def curved_excess(k):
    root = np.sqrt(1 + 4 * alpha * kinetic * k * k / m_e)
    return (root - 1) / (2 * alpha) + kinetic * k * k / m_h


def log_curved(k):
    root = np.sqrt(1 + 4 * alpha * kinetic * k * k / m_e)
    slope = 2 * kinetic * k * (1 / (m_e * root) + 1 / m_h)
    return 2 * np.log(k) - np.log(slope) - curved_excess(k) / kT


k_thermal = np.sqrt(kT * m_r / kinetic)
curved_shift = curved_excess(peak(log_curved, 1e-3 * k_thermal,
                                  3 * k_thermal)) - ideal
curved_estimate = ideal * 2.5 * alpha * share_e**2 * kT
assert abs(curved_shift / curved_estimate - 1) < 0.10    # first order

# --- Reabsorption: uniform emission in depth, one normal pass ---
# The square-root form is for free pairs, but the chosen absorption
# includes attraction, so the free-pair shift is overestimated.
optical = absorption * thickness * 1e-7


def log_escaped(x):
    strength = optical * np.sqrt(x / ideal)
    escape = quad(lambda depth: np.exp(-strength * depth), 0, 1)[0]
    return log_free(x) + np.log(escape)


escaped_peak = peak(log_escaped, 1e-3, 10 * kT)
s_root = brentq(lambda s: s * np.expm1(s) - optical**2, 1e-9, 20)
assert abs(escaped_peak - ideal * (s_root / optical)**2) < 1e-3

# --- Electron-hole attraction without screening ---
hartree_rydberg = c.value("Rydberg constant times hc in eV") * 1e3
rydberg = hartree_rydberg * m_r / permittivity**2
bohr = c.value("Bohr radius") * 1e9 * permittivity / m_r


def enhancement(x):
    u = 2 * np.pi * np.sqrt(rydberg / x)
    return u / -np.expm1(-u)


def bound_weight(n):
    return 4 * np.pi * rydberg**1.5 / n**3


# Radial s-wave equation in exciton units gives the same enhancement.
kappa = np.sqrt(ideal / rydberg)
start, end = 1e-4, 400.0
wave = solve_ivp(lambda r, y: [y[1], -(kappa**2 + 2 / r) * y[0]],
                 (start, end), [start - start**2, 1 - 2 * start],
                 method="DOP853", rtol=1e-9, atol=1e-11)
u_end, du_end = wave.y[:, -1]
local = np.sqrt(kappa**2 + 2 / end)
radial_factor = 1 / (kappa * (u_end**2 * local + du_end**2 / local))
assert abs(radial_factor / enhancement(ideal) - 1) < 1e-3

# Crowded bound lines must join the continuum smoothly at the edge.
n_high = 200
spacing = rydberg * (1 / (n_high - 0.5)**2 - 1 / (n_high + 0.5)**2)
edge_value = np.sqrt(1e-6) * enhancement(1e-6)
assert abs(bound_weight(n_high) / spacing / edge_value - 1) < 1e-3

sigma = line_width / (2 * np.sqrt(2 * np.log(2)))
step = 0.05
x_grid = (np.arange(6000) + 0.5) * step
free_weights = np.sqrt(x_grid) * np.exp(-x_grid / kT) * step
pair_weights = free_weights * enhancement(x_grid)
levels = np.arange(1, 31)
positions = np.concatenate([-rydberg / levels**2, x_grid])
all_weights = np.concatenate(
    [bound_weight(levels) * np.exp(rydberg / levels**2 / kT),
     pair_weights])


def log_broadened(x, centres, weights):
    return np.log(np.sum(weights * np.exp(-(x - centres)**2
                                          / (2 * sigma**2))))


broad_free = peak(lambda x: log_broadened(x, x_grid, free_weights),
                  -20, 60)
broad_pair = peak(lambda x: log_broadened(x, positions, all_weights),
                  -20, 60)
continuum = np.sqrt(x_grid) * enhancement(x_grid) * np.exp(-x_grid / kT)
assert np.argmax(continuum) == 0      # sharp continuum peaks at the gap
assert broad_pair < broad_free

# --- Screening length and classical lowering of the gap ---
debye = np.sqrt(permittivity * c.epsilon_0 * c.k * temperature
                / (c.e**2 * 2 * density * 1e6)) * 1e9
lowering = (c.e**2 / (4 * np.pi * c.epsilon_0 * permittivity
                      * debye * 1e-9) / meV)

print(f"temperature: {temperature:.0f} K")
print(f"gap (rough, chosen): {gap/1e3:.3f} eV = {hc/gap:.1f} nm")
print(f"masses electron, hole: {m_e}, {m_h} m0")
print(f"reduced mass: {m_r:.4f} m0")
print(f"relative permittivity: {permittivity:.0f}")
print(f"density of each carrier: {density:.0e} cm^-3")
print(f"thermal energy kT: {kT:.2f} meV")
print(f"ideal offset kT/2: {ideal:.2f} meV")
print(f"numerical maximum offset: {numeric_peak:.2f} meV")
print(f"ideal peak: {(gap+ideal)/1e3:.4f} eV"
      f" = {hc/(gap+ideal):.1f} nm")
print(f"offset kT/2 at 77 K: {c.k*77/meV/2:.2f} meV")
print(f"slope of offset k/2: {c.k/meV/2:.4f} meV/K")
print(f"k-space sum, highest bin: {edges[top]:.2f} to"
      f" {edges[top+1]:.2f} meV")
print(f"k-space sum, largest bin error: {bulk_error:.1e}")
print(f"k-space sum, mean excess: {mean_excess:.2f} meV")
print(f"half-height points: {low_half:.2f}, {high_half:.2f} meV")
print(f"full width: {width:.2f} meV = {width/kT:.3f} kT")
print(f"peak offset, k not conserved: {unselected_peak:.2f} meV")
print(f"peak offset, photon factor E: {photon_peak[1]:.2f} meV")
print(f"peak offset, photon factor E^3: {photon_peak[3]:.2f} meV")
print(f"peak per wavelength, factor E: {wave_peak:.1f} nm")
print(f"its offset from the gap: {wave_excess:.2f} meV")
print(f"effective density, electrons:"
      f" {effective_density(m_e):.2e} cm^-3")
print(f"effective density, holes:"
      f" {effective_density(m_h):.2e} cm^-3")
print(f"filling shift, full: {filling_shift:.3f} meV")
print(f"filling shift, first order: {filling_estimate:.3f} meV")
for n, value in filled.items():
    print(f"peak offset with filling, {n:.0e} cm^-3: {value:.2f} meV")
print(f"nonparabolicity alpha: {alpha*1e3:.3f} 1/eV")
print(f"nonparabolic shift, constant matrix element: {curved_shift:.3f} meV")
print(f"nonparabolic shift, first order: {curved_estimate:.3f} meV")
print(f"film thickness: {thickness:.0f} nm")
print(f"absorption at kT/2 above gap: {absorption:.0e} cm^-1")
print(f"optical thickness there: {optical:.2f}")
print(f"root s of reabsorption condition: {s_root:.4f}")
print(f"peak offset with reabsorption: {escaped_peak:.2f} meV")
print(f"exciton binding energy: {rydberg:.2f} meV")
print(f"exciton radius: {bohr:.1f} nm")
print(f"screening length: {debye:.1f} nm")
print(f"classical gap lowering: {lowering:.2f} meV")
print(f"attraction factor at kT/2, formula: {enhancement(ideal):.3f}")
print(f"attraction factor at kT/2, radial: {radial_factor:.3f}")
print(f"line width for broadening: {line_width:.0f} meV")
print(f"broadened peak offset, free: {broad_free:.2f} meV")
print(f"broadened peak offset, attraction: {broad_pair:.2f} meV")
print("done: every assertion held")
```

It prints:

```
temperature: 300 K
gap (rough, chosen): 1.420 eV = 873.1 nm
masses electron, hole: 0.07, 0.5 m0
reduced mass: 0.0614 m0
relative permittivity: 13
density of each carrier: 1e+16 cm^-3
thermal energy kT: 25.85 meV
ideal offset kT/2: 12.93 meV
numerical maximum offset: 12.93 meV
ideal peak: 1.4329 eV = 865.3 nm
offset kT/2 at 77 K: 3.32 meV
slope of offset k/2: 0.0431 meV/K
k-space sum, highest bin: 10.34 to 15.51 meV
k-space sum, largest bin error: 4.1e-04
k-space sum, mean excess: 38.78 meV
half-height points: 1.32, 47.73 meV
full width: 46.41 meV = 1.795 kT
peak offset, k not conserved: 51.70 meV
peak offset, photon factor E: 13.16 meV
peak offset, photon factor E^3: 13.67 meV
peak per wavelength, factor E: 864.8 nm
its offset from the gap: 13.67 meV
effective density, electrons: 4.65e+17 cm^-3
effective density, holes: 8.87e+18 cm^-3
filling shift, full: 0.159 meV
filling shift, first order: 0.159 meV
peak offset with filling, 1e+16 cm^-3: 13.09 meV
peak offset with filling, 1e+17 cm^-3: 14.53 meV
peak offset with filling, 1e+18 cm^-3: 29.34 meV
nonparabolicity alpha: 0.609 1/eV
nonparabolic shift, constant matrix element: 0.397 meV
nonparabolic shift, first order: 0.392 meV
film thickness: 1000 nm
absorption at kT/2 above gap: 1e+04 cm^-1
optical thickness there: 1.00
root s of reabsorption condition: 0.8065
peak offset with reabsorption: 8.41 meV
exciton binding energy: 4.94 meV
exciton radius: 11.2 nm
screening length: 30.5 nm
classical gap lowering: 3.63 meV
attraction factor at kT/2, formula: 3.967
attraction factor at kT/2, radial: 3.967
line width for broadening: 10 meV
broadened peak offset, free: 14.44 meV
broadened peak offset, attraction: -3.55 meV
done: every assertion held
```
